\section{Limits and scaling of the coherent fraction and position}

\subsection{Model, conventions and the yield}

Arsenic atoms near the surface of a silicon-like crystal are excited by the standing wave of the symmetric (111) Bragg reflection, and their fluorescence is recorded. The field is $\sigma$-polarised and varies as $\exp[\mathrm{i}(\omega t-\mathbf K\cdot\mathbf r)]$. The diffracted wave vector is $\mathbf K_H=\mathbf K_0+\mathbf H$ with $|\mathbf H|=2\pi/d$, where $\mathbf H$ points out of the crystal and $z$ is measured along it. The amplitude ratio is $x=E_H/E_0=\sqrt R\,\mathrm e^{\mathrm i\phi}$. For a symmetric reflection $R$ equals the reflectivity.

In the dipole approximation an atom absorbs in proportion to $|E|^2$ at its centre. Relative to the incident wave alone, an atom at $z$ gives $|1+\sqrt R\,\mathrm e^{\mathrm i(\phi-2\pi z/d)}|^2$. Averaging over the atoms and defining
\begin{equation}
A=\left\langle \mathrm e^{2\pi\mathrm i z/d}\right\rangle=F\,\mathrm e^{2\pi\mathrm i P}
\label{eq:A}
\end{equation}
gives
\begin{equation}
Y=1+R+2\sqrt R\,F\cos(\phi-2\pi P).
\label{eq:Y}
\end{equation}
The coherent fraction $F$ and the coherent position $P$ are thus the modulus and phase (in turns) of one Fourier component of the atom distribution.

Substitutional atoms in the diamond structure occupy two sublattices. Along [111] their planes form pairs separated by $d/4$. With the origin midway within such a pair, the planes lie at $z=\pm d/8$ modulo $d$. Let a fraction $C$ of the arsenic be substitutional, shared equally by both sublattices, and let the rest be spread uniformly over the period. Each substitutional atom has an independent Gaussian displacement of zero mean and rms $s$ along $\mathbf H$. The uniform part averages to zero in Eq.~(\ref{eq:A}), the two planes give $\cos(\pi/4)$, and the Gaussian average gives an exponential:
\begin{equation}
F=\frac{C}{\sqrt2}\,\exp\!\left(-\frac{2\pi^2s^2}{d^2}\right),\qquad P=0.
\label{eq:F}
\end{equation}
Even perfect substitution without displacement therefore gives $F=1/\sqrt2$. The exponential alone describes atoms that share one mean plane.

\subsection{Dimensional analysis}

Besides $C$ and the angle, the problem contains the lengths $d$, $s$, a rigid shift $u_0$ of the arsenic along $\mathbf H$, the thickness $t$ of the doped layer and the extinction length $\Lambda$ defined below. Five lengths form four independent ratios, chosen as $s/d$, $u_0/d$, $t/\Lambda$ and $d/\Lambda$. The field envelope is taken as constant over one period, which removes $d/\Lambda$. Then
\begin{equation}
Y=Y\!\left(\eta;\,C,\,\frac sd,\,\frac{u_0}{d},\,\frac t\Lambda\right),
\end{equation}
where $\eta$ is a reduced angle. The first three material arguments act through $F$ and $P$ alone.

The angle enters through two-beam diffraction in a lossless, semi-infinite, centrosymmetric crystal. The relevant Fourier component of the susceptibility is taken as real and negative for the chosen origin. With $\zeta$ the depth divided by $\Lambda$, and a common phase factor removed, the amplitudes obey
\begin{equation}
\frac{\mathrm dE_0}{\mathrm d\zeta}=\mathrm i(-\eta E_0+E_H),\qquad
\frac{\mathrm dE_H}{\mathrm d\zeta}=\mathrm i(\eta E_H-E_0).
\label{eq:tb}
\end{equation}
Here $\eta$ is linear in the angular offset and grows with the glancing angle. In the semi-infinite crystal $x$ does not depend on depth, so
\begin{equation}
x^2-2\eta x+1=0 .
\label{eq:x}
\end{equation}
For $|\eta|\le1$ the decaying solution is $x=\mathrm e^{\mathrm i\phi}$ with $\cos\phi=\eta$ and $0\le\phi\le\pi$. Its amplitude falls as $\exp(-\zeta\sqrt{1-\eta^2})$, so $\Lambda$ is the $1/\mathrm e$ depth of the amplitude at $\eta=0$. For $|\eta|>1$ the solution with $|x|<1$ is real.

\subsection{Reflectivity and angle}

Write $r=\sqrt R$ and $c=\cos(\phi-2\pi P)$. At small $r$,
\begin{equation}
Y-1=2rFc+r^2 .
\end{equation}
The interference term is of first order in the amplitude and the reflected intensity of second order. They have equal size at $r=2F|c|$, a crossover that lies within $r\le1$ if $2F|c|\le1$. Near full reflection, with $r=1-\epsilon$,
\begin{equation}
Y=2(1+Fc)(1-\epsilon)+\epsilon^2 .
\end{equation}

Let $f=F\cos2\pi P$. Equations~(\ref{eq:Y}) and (\ref{eq:x}) give
\begin{equation}
Y=\left\{\begin{array}{ll}
2\left[1+f\eta+F\sin(2\pi P)\sqrt{1-\eta^2}\,\right], & |\eta|\le1,\\[4pt]
2x(\eta+f), & |\eta|>1.
\end{array}\right.
\label{eq:prof}
\end{equation}
For $P=0$ the yield is linear across the plateau of total reflection, from $2(1-F)$ to $2(1+F)$. Its slope $2F$ gives the coherent fraction directly.

Far from the reflection, expansion of $x$ in $1/\eta$ yields
\begin{equation}
Y=1+\frac f\eta+\frac1{4\eta^2}+O(|\eta|^{-3}).
\label{eq:tail}
\end{equation}
Its two leading corrections have equal size at $|\eta|=1/(4|f|)$. Just outside the upper edge, $\eta=1+\delta$ with $\delta\ll1$, one has $x\simeq1-\sqrt{2\delta}$ and
\begin{equation}
Y\simeq2(1+f)\left(1-\sqrt{2\delta}\right).
\label{eq:edge}
\end{equation}
The lower edge follows from $f\to-f$. The edges thus carry square-root corrections and the far tails inverse powers.

For $P=0$ and $F>0$, the level $Y=1$ is crossed on the low-angle side at
\begin{equation}
\eta_1=\left\{\begin{array}{ll}
-1/(2F), & F\ge1/2,\\[3pt]
-\left[F+1/(4F)\right], & F<1/2.
\end{array}\right.
\label{eq:cross}
\end{equation}
The first line solves $2(1+F\eta)=1$. The second follows from $x=-2F$ and Eq.~(\ref{eq:x}). Both give $\eta_1=-1$ at $F=1/2$. This value separates two regimes: for larger $F$ the low-angle edge lies below the off-Bragg yield, and for smaller $F$ above it.

\subsection{Displacement amplitude}

For $s\ll d$, Eq.~(\ref{eq:F}) becomes
\begin{equation}
F=\frac C{\sqrt2}\left(1-\frac{2\pi^2s^2}{d^2}+\frac{2\pi^4s^4}{d^4}-\dots\right).
\end{equation}
The response to disorder starts at second order. The exponential reaches $1/\mathrm e$ at
\begin{equation}
s_{\mathrm e}=\frac d{\sqrt2\,\pi},
\end{equation}
which marks the crossover. For $s\gg s_{\mathrm e}$ the distribution wraps around the period and becomes uniform, so that $Y\to1+R$ with an exponentially small remainder.

The small regime extends beyond Gaussian displacements. For a displacement $u$ with mean $\kappa_1$, variance $\kappa_2$ and higher cumulants $\kappa_3,\kappa_4$, and with $q=2\pi/d$, the logarithm of the characteristic function gives
\begin{equation}
\ln\left|\langle\mathrm e^{\mathrm iqu}\rangle\right|=-\frac{q^2\kappa_2}2+\frac{q^4\kappa_4}{24}-\dots,\qquad
2\pi P=q\kappa_1-\frac{q^3\kappa_3}6+\dots
\label{eq:cum}
\end{equation}
To leading order $F$ measures the variance and $P$ the mean; a skewed distribution shifts $P$ at third order. The large regime does depend on shape. Atoms split equally between $u=\pm\Delta$ give $\cos(q\Delta)$, whose logarithm starts as $-q^2\Delta^2/2-q^4\Delta^4/12$. This factor vanishes at $\Delta=d/4$ and regains unit modulus at $\Delta=d/2$, whereas the Gaussian factor decreases monotonically.

A single $F$ fixes the product of $C$ and the exponential, not each separately. The third order, (333), has period $d/3$ and the plane factor $\cos(3\pi/4)=-1/\sqrt2$. Hence $P_3=1/2$, the exponent is nine times larger, and
\begin{equation}
s=\frac d{4\pi}\sqrt{\ln\frac{F_1}{F_3}} .
\label{eq:two}
\end{equation}
The substitutional fraction cancels in this ratio.

\subsection{Temperature}

Independent static and thermal displacements add as $s^2=s_{\mathrm{st}}^2+s_{\mathrm{th}}^2$. In the harmonic Debye model, a mode of frequency $\omega$ contributes $(\hbar/2M\omega)\coth(\hbar\omega/2k_{\mathrm B}T)$. Averaging over the normalised density $3\omega^2/\omega_{\mathrm D}^3$ gives
\begin{equation}
s_{\mathrm{th}}^2=\frac{3\hbar^2}{2Mk_{\mathrm B}\Theta}\,J(\vartheta),\qquad
J(\vartheta)=\int_0^1 w\coth\frac w{2\vartheta}\,\mathrm dw,\qquad \vartheta=\frac T\Theta .
\label{eq:debye}
\end{equation}
This is the form required by dimensional analysis: $Mk_{\mathrm B}\Theta s_{\mathrm{th}}^2/\hbar^2$ is a function of $T/\Theta$. The limits are
\begin{equation}
J\simeq\frac12+\frac{\pi^2\vartheta^2}3\quad(\vartheta\ll1),\qquad
J\simeq2\vartheta+\frac1{18\vartheta}\quad(\vartheta\gg1).
\end{equation}
The leading terms, zero-point and classical, meet at $T=\Theta/4$. In the classical limit $s_{\mathrm{th}}^2\propto T/(M\Theta^2)$, so $-\ln F$ acquires a term linear in temperature.

\subsection{Rigid shift}

A common shift $u_0$ of all substitutional atoms leaves $F$ unchanged and gives $P=u_0/d$. At the centre of the plateau,
\begin{equation}
Y(0)=2(1+F\sin2\pi P)=2+4\pi FP-\frac{8\pi^3}3FP^3+\dots
\label{eq:shift}
\end{equation}
In the tails the shift enters through $\cos2\pi P\simeq1-2\pi^2P^2$. The plateau therefore responds linearly to a small shift and reveals its sign; the tails respond quadratically and do not. The sine and cosine weights in Eq.~(\ref{eq:prof}) become equal at $P=1/8$, which is a shift of half the spacing within a plane pair.

If a yield change $\sigma_Y$ is resolvable and $F$ is known, the smallest shifts found from the centre and from a tail angle are, to leading order,
\begin{equation}
u_{\mathrm c}=\frac{\sigma_Yd}{4\pi F},\qquad
u_{\mathrm t}=\frac d{2\pi}\sqrt{\frac{\sigma_Y}{|x|F}} .
\label{eq:res}
\end{equation}

\subsection{Thickness of the doped layer}

Let arsenic fill a layer of thickness $t$ uniformly from the surface, and let its fluorescence escape without attenuation. On the plateau the intensity falls as $\exp(-2\zeta\sqrt{1-\eta^2})$ while $x$ stays constant. The layer average is
\begin{equation}
Y_t=Y\,\frac{1-\mathrm e^{-\tau}}\tau,\qquad \tau=\frac{2t}\Lambda\sqrt{1-\eta^2}.
\label{eq:depth}
\end{equation}
For small $\tau$ the factor is $1-\tau/2+\tau^2/6-\dots$, and for large $\tau$ it tends to $1/\tau$. The limiting forms $1$ and $1/\tau$ meet at $\tau=1$, or $t=\Lambda/2$ at the plateau centre. At the edges $\tau=0$, so the values $2(1\pm F)$ for $P=0$ survive at any thickness. For $t\gg\Lambda$ they form peaks whose inner width is
\begin{equation}
1-|\eta|\simeq\frac{\Lambda^2}{8t^2}.
\end{equation}
Outside the plateau the lossless field does not decay, and $Y_t=Y$.

\subsection{Numbers for arsenic and the (111) reflection}

The model crystal has an assumed cubic lattice parameter of 5.4 \AA, hence $d=a/\sqrt3=$ 3.12 \AA, and an assumed extinction length of 1500 nm. Then $d/\Lambda=$ 2.08 × 10⁻⁴. The thermal motion uses $T=$ 300 K, the host mass 28.1 amu and the compiled Debye temperature of silicon, 645 K (R\aa sander 2015). Arsenic is assumed to move like the host atom it replaces. This gives $J=$ 1.04 and $s_{\mathrm{th}}=$ 0.0648 \AA. The two-term high-temperature form gives $J=$ 1.05. Thermal motion alone lowers $F$ by 0.848 percent.

With an assumed static rms displacement of 0.2 \AA, the total is $s=$ 0.210 \AA. Two assumed substitutional fractions, $C=$ 0.9 (case A) and $C=$ 0.3 (case B), give $F=$ 0.582 and $F=$ 0.194. They lie on opposite sides of $F=1/2$. For this displacement the dividing fraction is $C=$ 0.774. Equation~(\ref{eq:cross}) places the crossing at $\eta_1=$ −0.859 in case A and −1.48 in case B. The leading tail estimate $-1/(4F)$ for case B is −1.29.

\begin{center}
\begin{tabular}{lccccc}
\hline
Yield for a thin layer & $\eta=-2$ & $-1$ & $0$ & $1$ & $2$\\
\hline
Case A & 0.760 & 0.836 & 2 & 3.16 & 1.38\\
Case B & 0.968 & 1.61 & 2 & 2.39 & 1.18\\
\hline
\end{tabular}
\end{center}

For case A the third order gives $F_3=$ 0.284, and Eq.~(\ref{eq:two}) returns the total rms displacement. If $C$ is known and the assumed uncertainty of $F$ is $\sigma_F=$ 0.01, displacements can be determined between
\begin{equation}
s_{\min}=\frac d\pi\sqrt{\frac{\sigma_F}{\sqrt2\,C}},\qquad
s_{\max}=\frac d\pi\sqrt{\frac12\ln\frac C{\sqrt2\,\sigma_F}} .
\end{equation}
The lower bound equates the quadratic loss of $F$ to $\sigma_F$; the upper bound sets $F=\sigma_F$. They are 0.0880 \AA\ and 1.43 \AA\ in case A. The total displacement lies within this window, while the thermal part alone lies below it.

For an assumed yield resolution $\sigma_Y=$ 0.01, Eq.~(\ref{eq:res}) gives $u_{\mathrm c}=$ 0.00426 \AA\ at the centre and $u_{\mathrm t}=$ 0.126 \AA\ at $\eta=2$ in case A. At the plateau centre, a doped layer of 30 nm has the depth factor 0.980, and one of 3000 nm has 0.245.

\begin{center}
\begin{tabular}{lll}
\hline
Crossover & Condition & Model value\\
\hline
Ordered to smeared & $s=d/(\sqrt2\,\pi)$ & 0.702 \AA\\
Thermal to static & $s_{\mathrm{st}}=s_{\mathrm{th}}$ & 0.0648 \AA\\
Zero-point to classical & $T=\Theta/4$ & 161 K\\
Cosine to sine weight & $u_0=d/8$ & 0.390 \AA\\
Edge below to above unit yield & $F=1/2$ & $C=$ 0.774\\
Thin to thick layer, $\eta=0$ & $t=\Lambda/2$ & 750 nm\\
\hline
\end{tabular}
\end{center}